# Hall Factor of a Two-Dimensional Gas Scattered by Charged Impurities: verification in Python

```python
"""Hall factor of a nondegenerate parabolic two-dimensional electron gas.

Result under test: unscreened charged impurities in the plane of the gas,
treated in the Born approximation, give a relaxation time linear in energy,
    tau(E) = 16 eps^2 hbar E / (n_i e^4),
and hence the weak-field Hall factor r = <tau^2>/<tau>^2 = 3/2.

Symbols: eps permittivity of the surroundings, n_i impurity sheet density,
n electron sheet density, m band mass, x = E/kT, q transferred wavenumber,
eta = sqrt(Ry/E) Coulomb parameter with Ry the effective Rydberg energy,
|R_H| = r/(n e) Hall coefficient.  SI units unless a name says otherwise.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import simpson
from scipy.linalg import solveh_banded
from scipy.special import gamma, j0, loggamma

e, hbar, eps0 = const.e, const.hbar, const.epsilon_0

# Rough illustrative parameters: monolayer InSe between thick HfO2 layers
temperature = 300.0
mass_ratio = 0.17
kappa = 20.0             # relative permittivity of the surroundings
kappa_layer = 10.0       # relative permittivity of the layer itself
thickness = 0.8e-9
n_imp = 1e16             # 1e12 per cm2
n_el = 1e15              # 1e11 per cm2
mobility_phonon = 0.1    # 1000 cm2/Vs, assumed; may be high for a monolayer
gap_eV = 2.0

m = mass_ratio * const.m_e
eps = kappa * eps0
kT = const.k * temperature


def half_line_nodes(count):
    """Nodes and weights for integrals over x = s^2, with s from 0 to 7."""
    u, w = np.polynomial.legendre.leggauss(count)
    s = 3.5 * (u + 1)
    return s**2, 3.5 * w * 2 * s


X, WX = half_line_nodes(200)
u_angle, w_angle = np.polynomial.legendre.leggauss(200)
PHI, WPHI = np.pi * (u_angle + 1), np.pi * w_angle


def v_bare(q):
    return e**2 / (2 * eps * q)


def v_layer(q):
    """Both charges at the middle of a layer with its own permittivity."""
    t = np.tanh(q * thickness / 2)
    ratio = (kappa_layer + kappa * t) / (kappa + kappa_layer * t)
    return e**2 / (2 * eps0 * kappa_layer * q) * ratio


def screened(potential):
    """Linear static screening by a nondegenerate gas."""
    return lambda q: potential(q) / (1 + n_el * potential(q) / kT)


def kernel(potential, k, angle):
    """Golden-rule scattering rate per unit angle."""
    q = 2 * k * np.abs(np.sin(angle / 2))
    return n_imp * m / (2 * np.pi * hbar**3) * potential(q)**2


def transport_rate(potential, x):
    k = np.sqrt(2 * m * kT * np.asarray(x))[:, None] / hbar
    return (kernel(potential, k, PHI) * (1 - np.cos(PHI))) @ WPHI


def mean(values, weight=None):
    weight = np.exp(-X) if weight is None else weight
    w = WX * X * weight
    return np.sum(w * values) / np.sum(w)


def hall_factor(tau, weight=None):
    return mean(tau**2, weight) / mean(tau, weight)**2


def boltzmann(potential, field, n_angle=64, n_energy=80):
    """Solve the angular Boltzmann equation with its collision integral.

    Only odd grid separations enter the collision sum: this is the midpoint
    rule with doubled step, which avoids the forward singularity.
    Returns mobility-like sigma_xx/(n e) and the Hall factor.
    """
    theta = 2 * np.pi * np.arange(n_angle) / n_angle
    sep = np.arange(n_angle)[:, None] - np.arange(n_angle)[None, :]
    angle = 2 * np.pi * sep / n_angle
    odd = sep % 2 != 0
    off = sep != 0
    derivative = np.zeros((n_angle, n_angle))
    derivative[off] = 0.5 * (-1.0)**sep[off] / np.tan(angle[off] / 2)
    direction = np.column_stack([np.cos(theta), np.sin(theta)])
    sigma = np.zeros((2, 2))
    xs, ws = half_line_nodes(n_energy)
    for x, w in zip(xs, ws):
        k = np.sqrt(2 * m * kT * x) / hbar
        velocity = hbar * k / m * direction
        gain = np.zeros((n_angle, n_angle))
        gain[odd] = kernel(potential, k, angle[odd]) * 4 * np.pi / n_angle
        loss = np.diag(gain.sum(axis=1)) - gain
        pin = loss[0, 0] / n_angle      # fixes the free constant to zero
        matrix = loss + e * field / m * derivative + pin
        response = np.linalg.solve(matrix, -e * velocity / kT)
        current = -e * velocity.T @ response / n_angle
        sigma += w * np.exp(-x) * current
    rho = np.linalg.inv(sigma)
    return sigma[0, 0] / e, -e * rho[1, 0] / field


# Fourier transform of the Coulomb potential: integral of J0 is one.
# The weak damping needed for convergence changes it by about 5e-5.
r_grid = np.linspace(0, 1500, 75001)
bessel_integral = simpson(j0(r_grid) * np.exp(-0.01 * r_grid), x=r_grid)
assert abs(bessel_integral - 1) < 1e-3

# Relaxation time: golden-rule quadrature against the linear law
tau_slope = 16 * eps**2 * hbar / (n_imp * e**4)
tau_born = tau_slope * kT * X
assert np.allclose(transport_rate(v_bare, X) * tau_born, 1, rtol=1e-8)

# Energy averages and the power-law formula
for p in (0.0, 0.5, 1.0, 1.5):
    formula = gamma(2 + 2 * p) / gamma(2 + p)**2
    assert abs(hall_factor(X**p) - formula) < 1e-6
mean_x, mean_x2 = mean(X), mean(X**2)
r_ideal = hall_factor(tau_born)
assert abs(r_ideal - 1.5) < 1e-8

# Full Boltzmann solution in weak and strong magnetic field
mobility = 32 * eps**2 * hbar * kT / (n_imp * e**3 * m)
mu_solved, r_solved = boltzmann(v_bare, 1e-3 / mobility)
assert abs(mu_solved / mobility - 1) < 1e-4
assert abs(r_solved - 1.5) < 1e-3
r_strong = boltzmann(v_bare, 200 / mobility)[1]
assert abs(r_strong - 1) < 5e-3
r_one_tesla = boltzmann(v_bare, 1.0)[1]

# Ladder relation between neighbouring radial Coulomb waves
for order in (0, 1, 2):
    for rho_value in (3.0, 8.0):
        eta_test, nu = 0.4, order + 0.5

        def wave(z, shift=0):
            return mp.re(mp.coulombf(order - 0.5 + shift, eta_test, z))
        lowered = (nu / rho_value + eta_test / nu) * wave(rho_value)
        lowered -= mp.diff(wave, rho_value)
        expected = mp.sqrt(1 + (eta_test / nu)**2) * wave(rho_value, 1)
        assert abs(lowered - expected) < 1e-7

# Transport cross-section from phase shifts, for a few arbitrary shifts
shifts = np.array([0, 0.3, -0.5, 0.9, 0.2, -0.7, 0.4, 0])
orders = np.arange(-4, 4)
grid = 2 * np.pi * np.arange(64) / 64
amplitude = np.exp(1j * np.outer(grid, orders)) @ (np.exp(2j * shifts) - 1)
direct = np.mean(np.abs(amplitude)**2 * (1 - np.cos(grid)))
assert abs(direct - 2 * np.sum(np.sin(np.diff(shifts))**2)) < 1e-10

# Coulomb scattering beyond Born: phase-shift sum against the tanh formula
rydberg = m * e**4 / (2 * (4 * np.pi * eps)**2 * hbar**2)


def beyond_born(x, ry_over_kT):
    z = np.pi * np.sqrt(ry_over_kT / x)
    return z / np.tanh(z)


for x in (0.5, 2.0, 5.0):
    k = np.sqrt(2 * m * kT * x) / hbar
    eta = np.sqrt(rydberg / (kT * x))
    index = np.abs(np.arange(-20000, 20001))
    phase = np.imag(loggamma(index + 0.5 + 1j * eta))
    section = 2 / k * np.sum(np.sin(np.diff(phase))**2)
    tau_sum = 1 / (n_imp * hbar * k / m * section)
    tau_formula = tau_slope * kT * x * beyond_born(x, rydberg / kT)
    assert abs(tau_sum / tau_formula - 1) < 1e-3   # finite number of waves
r_beyond = hall_factor(tau_born * beyond_born(X, rydberg / kT))
r_coulomb_strong = 32 / (9 * np.pi)
assert abs(hall_factor(X * beyond_born(X, 1e4)) - r_coulomb_strong) < 1e-4
assert abs(hall_factor(X * beyond_born(X, 1e-6)) - 1.5) < 1e-4

# Layer potential against a finite-difference Poisson solution (lengths in nm)
q_nm, step, count = 0.8, 0.002, 10000
d_nm = thickness * 1e9
face = np.where((np.arange(count) + 0.5) * step < d_nm / 2,
                kappa_layer, kappa)
both = face + np.concatenate([[0.0], face[:-1]])
bands = np.zeros((2, count))
bands[0, 1:] = -face[:-1] / step
bands[1] = both / step + q_nm**2 * step * both / 2
source = np.zeros(count)
source[0] = 0.5
phi_mid = solveh_banded(bands, source)[0]
phi_formula = v_layer(q_nm * 1e9) * eps0 / e**2 * 1e9
assert abs(phi_mid / phi_formula - 1) < 1e-3

# Hall factors with the neglected effects, one at a time, and then with layer,
# screening and phonons together.  The combined case keeps the Born
# approximation, which is not accurate for these parameters.
r_layer = hall_factor(1 / transport_rate(v_layer, X))
assert abs(boltzmann(v_layer, 1e-3 / mobility)[1] - r_layer) < 3e-3
r_screen = hall_factor(1 / transport_rate(screened(v_bare), X))
q_screen = e**2 * n_el / (2 * eps * kT)

n_thermal = m * kT / (np.pi * hbar**2)


def fermi_weight(xi):
    return 1 / (4 * np.cosh((X - xi) / 2)**2)


fermi_level = np.log(np.expm1(n_el / n_thermal))
r_fermi = hall_factor(tau_born, fermi_weight(fermi_level))
assert abs(hall_factor(tau_born, fermi_weight(20.0)) - 1) < 0.02

tau_phonon = mobility_phonon * m / e
r_phonon = hall_factor(1 / (1 / tau_born + 1 / tau_phonon))

a = kT / (gap_eV * e)
tau_over_mass = X * (1 + a * X) / (1 + 2 * a * X)**2
r_band = hall_factor(tau_over_mass, np.exp(-X) * (1 + a * X))

rate_all = transport_rate(screened(v_layer), X) + 1 / tau_phonon
r_all = hall_factor(1 / rate_all)
mobility_all = e * mean(1 / rate_all) / m

for value in (r_beyond, r_layer, r_screen, r_fermi, r_phonon, r_band,
              r_one_tesla, r_all):
    assert 1 < value < 1.5

k_typical = np.sqrt(4 * m * kT) / hbar
tau_typical = tau_slope * 2 * kT


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("INPUTS (rough: monolayer InSe in HfO2)")
show("temperature", temperature, "K")
show("mass / free mass", mass_ratio)
show("permittivity of surroundings", kappa)
show("permittivity of layer", kappa_layer)
show("layer thickness", thickness * 1e9, "nm")
show("impurity density", n_imp * 1e-4, "cm^-2")
show("electron density", n_el * 1e-4, "cm^-2")
show("phonon mobility", mobility_phonon * 1e4, "cm2/Vs")
show("band gap", gap_eV, "eV")
print("IDEAL MODEL")
show("kT", kT / e * 1e3, "meV")
show("tau at E = kT", tau_slope * kT * 1e15, "fs")
show("tau at E = 2kT", tau_typical * 1e15, "fs")
show("<E>/kT", mean_x)
show("<E^2>/(kT)^2", mean_x2)
show("Hall factor, energy averages", r_ideal, digits=6)
show("Hall factor, Boltzmann solution", r_solved, digits=6)
show("Hall factor, strong-field limit run", r_strong)
show("drift mobility", mobility * 1e4, "cm2/Vs")
show("drift mobility, Boltzmann", mu_solved * 1e4, "cm2/Vs")
show("Hall mobility", r_ideal * mobility * 1e4, "cm2/Vs")
show("apparent density n/r", n_el / r_ideal * 1e-4, "cm^-2")
show("|R_H|", r_ideal / (n_el * e), "m2/C")
print("SIZE OF NEGLECTED EFFECTS")
show("effective Rydberg", rydberg / e * 1e3, "meV")
show("pi*eta at E = 2kT", np.pi * np.sqrt(rydberg / (2 * kT)))
show("tau/tau_Born at E = 2kT", beyond_born(2.0, rydberg / kT))
show("r beyond Born", r_beyond)
show("r, strong Coulomb limit", r_coulomb_strong)
show("wavenumber k at E = 2kT", k_typical * 1e-9, "nm^-1")
show("screening wavenumber", q_screen * 1e-9, "nm^-1")
show("r with screening", r_screen)
show("thermal density m kT/(pi hbar^2)", n_thermal * 1e-4, "cm^-2")
show("r with Fermi statistics", r_fermi)
show("r with layer permittivity", r_layer)
show("r with phonons", r_phonon)
show("r with nonparabolic band", r_band)
show("mobility times field at 1 T", mobility)
show("r at 1 T", r_one_tesla)
show("hbar/(tau kT) at E = 2kT", hbar / (tau_typical * kT))
show("r, layer + screening + phonons", r_all)
show("mobility, same three effects", mobility_all * 1e4, "cm2/Vs")
print("every check passed")
```

It prints:

```
INPUTS (rough: monolayer InSe in HfO2)
temperature: 300 K
mass / free mass: 0.17
permittivity of surroundings: 20
permittivity of layer: 10
layer thickness: 0.8 nm
impurity density: 1e+12 cm^-2
electron density: 1e+11 cm^-2
phonon mobility: 1000 cm2/Vs
band gap: 2 eV
IDEAL MODEL
kT: 25.85 meV
tau at E = kT: 33.26 fs
tau at E = 2kT: 66.52 fs
<E>/kT: 2
<E^2>/(kT)^2: 6
Hall factor, energy averages: 1.5
Hall factor, Boltzmann solution: 1.5
Hall factor, strong-field limit run: 1
drift mobility: 688.2 cm2/Vs
drift mobility, Boltzmann: 688.2 cm2/Vs
Hall mobility: 1032 cm2/Vs
apparent density n/r: 6.667e+10 cm^-2
|R_H|: 9362 m2/C
SIZE OF NEGLECTED EFFECTS
effective Rydberg: 5.782 meV
pi*eta at E = 2kT: 1.051
tau/tau_Born at E = 2kT: 1.343
r beyond Born: 1.3
r, strong Coulomb limit: 1.132
wavenumber k at E = 2kT: 0.4803 nm^-1
screening wavenumber: 0.0175 nm^-1
r with screening: 1.462
thermal density m kT/(pi hbar^2): 1.836e+12 cm^-2
r with Fermi statistics: 1.49
r with layer permittivity: 1.322
r with phonons: 1.182
r with nonparabolic band: 1.406
mobility times field at 1 T: 0.06882
r at 1 T: 1.492
hbar/(tau kT) at E = 2kT: 0.3828
r, layer + screening + phonons: 1.149
mobility, same three effects: 277.5 cm2/Vs
every check passed
```
